**Klaassen's donor-clustering formula for silicon**

The program evaluates $Z(N)=1+1/[c+(N_{\rm ref}/N)^2]$, where $N$ is the donor density, $Z$ the effective charge number, $c=0.21$ and $N_{\rm ref}=4.0\times10^{20}\ {\rm cm^{-3}}$. The output gives $Z=1.062$ at $10^{20}\ {\rm cm^{-3}}$ and $Z=3.703$ at $10^{21}\ {\rm cm^{-3}}$. Assertions compare these values with exact fractions, the slope with finite differences, and the inverse formula with root finding. Angular integration confirms that, in the Born approximation, compact clusters of $Z$ donors scatter like a donor density $ZN$. Random placement of single donors and four-donor groups checks the cluster factor, including its reduction by finite size. Further assertions check that phase shifts approach the Born result for a weak charge and that the thermal average approaches the cold-gas mobility. For point charges 1 and 4 at a fixed screening length, the phase-shift cross-sections exceed the Born values by factors of 1.28 to 2.17, so any cluster size inferred from $Z$ depends on the scattering model.

## Program and output

```python
"""Klaassen's donor-clustering formula for silicon:
    Z(N) = 1 + 1/(c + (N_ref/N)^2),  c = 0.21,  N_ref = 4.0e20 cm^-3.
Result under test: Z is about 1.06 at N = 1e20 cm^-3 and 3.70 at 1e21 cm^-3,
and Z multiplies the donor density in the Born scattering rate.
N: donor density; Z: effective charge number; k: electron wave number;
qs2: squared inverse screening length; d: donor distance inside a cluster.
SI units inside; densities in cm^-3 only in Z(N) and in the printout.
"""
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn, spherical_yn

C_FIT, N_REF = 0.21, 4.0e20
hbar, e, m0, kB = const.hbar, const.e, const.m_e, const.k
VALLEYS, M_LONG, M_TRANS, EPS_R = 6, 0.98, 0.19, 11.7
T_ROOM, MU_LATTICE = 300.0, 1400.0
m_dos = (M_LONG * M_TRANS**2) ** (1 / 3) * m0
m_cond = 3 / (1 / M_LONG + 2 / M_TRANS) * m0
eps = EPS_R * const.epsilon_0
coupling = e**2 / eps
a_si = const.value("lattice parameter of silicon")
d = a_si / np.sqrt(2)


def charge_number(n_cm3):
    return 1 + 1 / (C_FIT + (N_REF / n_cm3) ** 2)


def slope(n_cm3):
    r2 = (N_REF / n_cm3) ** 2
    return 2 * r2 / (C_FIT + r2) ** 2


def density_for(z):
    return N_REF * np.sqrt((z - 1) / (1 - C_FIT * (z - 1)))


def fermi_state(n):
    """Zero-temperature k_F, E_F and squared inverse screening length."""
    k = (3 * np.pi**2 * n / VALLEYS) ** (1 / 3)
    energy = (hbar * k) ** 2 / (2 * m_dos)
    return k, energy, coupling * 1.5 * n / energy


def born_rate(k, n_eff, qs2):
    b = 4 * k**2 / qs2
    return (n_eff * m_dos * coupling**2 / (8 * np.pi * hbar**3 * k**3)
            * (np.log1p(b) - b / (1 + b)))


def angular_rate(k, n_centres, charge, qs2, coherence=lambda q: 1.0):
    """Golden-rule momentum relaxation rate by integration over angle."""
    def integrand(theta):
        s = 2 * np.sin(theta / 2)
        return (coherence(s * k) * (1 - np.cos(theta)) * np.sin(theta)
                / (s**2 + qs2 / k**2) ** 2)
    final_states = m_dos * k / (2 * np.pi**2 * hbar**2)
    strength = (charge * coupling / k**2) ** 2
    return (2 * np.pi / hbar * n_centres * final_states * strength
            * 0.5 * quad(integrand, 0, np.pi)[0])


def mobility(rate):
    """Mobility in cm^2/(V s) from a relaxation rate in 1/s."""
    return 1e4 * e / (m_cond * rate)


def thermal_mobility(n, n_eff, temperature):
    kt = kB * temperature
    reduced_ef = fermi_state(n)[1] / kt
    u = np.linspace(0.01, np.sqrt(reduced_ef + 40), 6000)
    x = u**2
    dos = VALLEYS * (2 * m_dos * kt) ** 1.5 / (2 * np.pi**2 * hbar**3)

    def excess(eta):
        return dos * trapezoid(2 * u**2 * expit(eta - x), u) / n - 1
    eta = brentq(excess, -20, reduced_ef + 5)
    window = expit(eta - x) * expit(x - eta)
    qs2 = coupling * dos / kt * trapezoid(2 * u**2 * window, u)
    tau = 1 / born_rate(np.sqrt(2 * m_dos * kt * x) / hbar, n_eff, qs2)
    weight = 2 * u**4 * window
    mean_tau = trapezoid(tau * weight, u) / trapezoid(weight, u)
    return mobility(1 / mean_tau)


def phase_shift_section(k, qs2, charge, l_max=10):
    """Transport cross-section (m^2) of an attractive screened charge."""
    kn, qs = k * 1e-9, np.sqrt(qs2) * 1e-9
    bohr = 4 * np.pi * eps * hbar**2 / (m_dos * e**2) * 1e9
    r0, r1 = 1e-3, 15 / qs
    deltas = []
    for l in range(l_max + 1):
        def radial(r, y):
            pot = -2 * charge * np.exp(-qs * r) / (bohr * r)
            return [y[1], (l * (l + 1) / r**2 + pot - kn**2) * y[0]]
        start = [1.0, (l + 1) / r0 - charge / (bohr * (l + 1))]
        sol = solve_ivp(radial, (r0, r1), start, method="DOP853",
                        rtol=1e-9, atol=1e-12)
        assert sol.success
        beta = sol.y[1, -1] / sol.y[0, -1] - 1 / r1
        z = kn * r1
        top = kn * spherical_jn(l, z, True) - beta * spherical_jn(l, z)
        low = kn * spherical_yn(l, z, True) - beta * spherical_yn(l, z)
        deltas.append(np.arctan(top / low))
    delta = np.array(deltas)
    orders = np.arange(1, l_max + 1)
    total = np.sum(orders * np.sin(delta[:-1] - delta[1:]) ** 2)
    return 4 * np.pi / k**2 * total


def born_section(k, qs2, charge):
    return charge**2 * born_rate(k, 1.0, qs2) * m_dos / (hbar * k)


def sampled_structure(q, rng, samples=40000, singles=4, groups=9):
    """Mean |sum exp(iqr)|^2 per donor for random singles and tetrahedra."""
    corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    corners = corners * d / (2 * np.sqrt(2))
    direction = rng.normal(size=(samples, groups, 3))
    direction /= np.linalg.norm(direction, axis=2, keepdims=True)
    inner = np.exp(1j * q * (direction @ corners.T)).sum(axis=2)
    centre = np.exp(2j * np.pi * rng.random((samples, groups)))
    lone = np.exp(2j * np.pi * rng.random((samples, singles)))
    amplitude = (inner * centre).sum(axis=1) + lone.sum(axis=1)
    return np.mean(abs(amplitude) ** 2) / (singles + 4 * groups)


# Values, slope, monotonic rise, limits and inverse of the formula
for density, ratio in ((1e20, Fraction(4)), (1e21, Fraction(2, 5))):
    exact = 1 + 1 / (Fraction(21, 100) + ratio**2)
    assert abs(charge_number(density) - float(exact)) < 1e-12
assert round(charge_number(1e20), 2) == 1.06
assert round(charge_number(1e21), 1) == 3.7
assert np.all(np.diff(charge_number(np.geomspace(1e20, 1e21, 500))) > 0)
for density in (1e20, 4e20, 1e21):
    h = 1e-4
    numeric = (charge_number(density * np.exp(h))
               - charge_number(density * np.exp(-h))) / (2 * h)
    assert abs(numeric / slope(density) - 1) < 1e-6
root = brentq(lambda n: charge_number(n) - 2, 1e20, 1e21)
assert abs(root / density_for(2) - 1) < 1e-8
z_limit = 1 + 1 / C_FIT
assert abs(charge_number(1e25) - z_limit) < 1e-6
assert abs((charge_number(1e18) - 1) / (1e18 / N_REF) ** 2 - 1) < 1e-4

# Fourier transform of the screened potential, in units of its range
p = 1.3
transform = quad(lambda x: np.exp(-x) * np.sin(p * x) / p, 0, 60, limit=200)[0]
assert abs(transform * (1 + p**2) - 1) < 1e-7

# Born rate: point clusters of Z donors act like Z times the donor density
for density in (1e20, 1e21):
    n, z = density * 1e6, charge_number(density)
    k, _, qs2 = fermi_state(n)
    direct = angular_rate(k, n / z, z, qs2)
    assert abs(direct / born_rate(k, z * n, qs2) - 1) < 1e-6

# Random placement of singles and four-donor groups (statistical error 0.5 %)
rng = np.random.default_rng(7)
k_high, _, qs2_high = fermi_state(1e27)
fraction_grouped = 36 / 40
sampled = []
for q in (0.02 / d, 2 * k_high):
    value = sampled_structure(q, rng)
    expected = 1 + 3 * fraction_grouped * np.sin(q * d) / (q * d)
    assert abs(value / expected - 1) < 0.025
    sampled.append(value)

# Phase shifts reduce to the Born result for a weak charge
weak = phase_shift_section(k_high, qs2_high, 0.01)
assert abs(weak / born_section(k_high, qs2_high, 0.01) - 1) < 0.02
# Thermal average reduces to the degenerate result when cold
cold = thermal_mobility(1e27, 1e27, 20.0)
assert abs(cold / mobility(born_rate(k_high, 1e27, qs2_high)) - 1) < 0.01

print(f"Fit constants: c = {C_FIT}, N_ref = {N_REF:.1e} cm^-3")
for density in (1e20, 2e20, 4e20, 5e20, 1e21):
    print(f"N = {density:.0e} cm^-3: Z = {charge_number(density):.4f}, "
          f"dZ/dlnN = {slope(density):.3f}, "
          f"1+(N/N_ref)^2 = {1 + (density / N_REF)**2:.4f}")
print(f"High-density limit of Z = {z_limit:.3f}")
print(f"Density where Z = 2: {root:.3e} cm^-3")
print(f"Masses/m0: density of states {m_dos/m0:.3f}, "
      f"conductivity {m_cond/m0:.3f}")
print(f"Inputs: m_l {M_LONG}, m_t {M_TRANS}, eps_r {EPS_R}, T {T_ROOM} K")
print(f"Donor distance in a group d = {d*1e9:.3f} nm")
print(f"Sampled Z, 90 % of donors in fours: small q {sampled[0]:.3f}, "
      f"q=2k_F(1e21) {sampled[1]:.3f}")
for density in (1e20, 1e21):
    n, z = density * 1e6, charge_number(density)
    k, energy, qs2 = fermi_state(n)
    plain = born_rate(k, n, qs2)

    def coherence(q):
        return 1 + (z - 1) * np.sinc(q * d / np.pi)
    spread = angular_rate(k, n, 1.0, qs2, coherence)
    warm_plain = thermal_mobility(n, n, T_ROOM)
    warm = thermal_mobility(n, z * n, T_ROOM)
    combined = 1 / (1 / warm + 1 / MU_LATTICE)
    print(f"--- N = {density:.0e} cm^-3 ---")
    print(f"Z*N = {z*density:.3e} cm^-3; cluster density N/Z = "
          f"{density/z:.3e} cm^-3")
    print(f"Fraction of donors in point-like fours giving Z: {(z-1)/3:.4f}")
    print(f"k_F = {k*1e-9:.3f} 1/nm, E_F = {energy/e:.4f} eV, "
          f"E_F/kT = {energy/(kB*T_ROOM):.2f}")
    print(f"Screening length = {1e9/np.sqrt(qs2):.3f} nm")
    print(f"Born mobility T=0, single donors: {mobility(plain):.1f} cm2/Vs")
    print(f"Born mobility T=0, point clusters: "
          f"{mobility(z*plain):.1f} cm2/Vs")
    print(f"Born mobility T=0, finite clusters: {mobility(spread):.1f} "
          f"cm2/Vs (rate factor {spread/plain:.3f})")
    print(f"Born mobility 300 K: single {warm_plain:.1f}, "
          f"point clusters {warm:.1f} cm2/Vs")
    print(f"With lattice mobility {MU_LATTICE:.0f}: {combined:.1f} cm2/Vs")
    sections = [phase_shift_section(k, qs2, charge) for charge in (1, 4)]
    ratios = [s / born_section(k, qs2, c) for s, c in zip(sections, (1, 4))]
    print(f"Phase-shift/Born cross-section: charge 1 {ratios[0]:.3f}, "
          f"charge 4 {ratios[1]:.3f}")
    print(f"Rate gain per donor, point charge 4 (Born gives 4): "
          f"{sections[1]/(4*sections[0]):.3f}")
    axes = [np.sqrt(2 * m * m0 * energy) / hbar for m in (M_LONG, M_TRANS)]
    factors = [np.sinc(2 * ka * d / np.pi) for ka in axes]
    print(f"sin(qd)/(qd) at q=2k_F, unbounded parabolic valley: long axis {factors[0]:.3f}, "
          f"short axis {factors[1]:.3f}")
print("PASS")
```

Output:

```
Fit constants: c = 0.21, N_ref = 4.0e+20 cm^-3
N = 1e+20 cm^-3: Z = 1.0617, dZ/dlnN = 0.122, 1+(N/N_ref)^2 = 1.0625
N = 2e+20 cm^-3: Z = 1.2375, dZ/dlnN = 0.451, 1+(N/N_ref)^2 = 1.2500
N = 4e+20 cm^-3: Z = 1.8264, dZ/dlnN = 1.366, 1+(N/N_ref)^2 = 2.0000
N = 5e+20 cm^-3: Z = 2.1765, dZ/dlnN = 1.772, 1+(N/N_ref)^2 = 2.5625
N = 1e+21 cm^-3: Z = 3.7027, dZ/dlnN = 2.337, 1+(N/N_ref)^2 = 7.2500
High-density limit of Z = 5.762
Density where Z = 2: 4.500e+20 cm^-3
Masses/m0: density of states 0.328, conductivity 0.260
Inputs: m_l 0.98, m_t 0.19, eps_r 11.7, T 300.0 K
Donor distance in a group d = 0.384 nm
Sampled Z, 90 % of donors in fours: small q 3.719, q=2k_F(1e21) 2.992
--- N = 1e+20 cm^-3 ---
Z*N = 1.062e+20 cm^-3; cluster density N/Z = 9.419e+19 cm^-3
Fraction of donors in point-like fours giving Z: 0.0206
k_F = 0.790 1/nm, E_F = 0.0725 eV, E_F/kT = 2.80
Screening length = 0.559 nm
Born mobility T=0, single donors: 387.2 cm2/Vs
Born mobility T=0, point clusters: 364.7 cm2/Vs
Born mobility T=0, finite clusters: 365.5 cm2/Vs (rate factor 1.059)
Born mobility 300 K: single 354.8, point clusters 334.2 cm2/Vs
With lattice mobility 1400: 269.8 cm2/Vs
Phase-shift/Born cross-section: charge 1 1.636, charge 4 1.938
Rate gain per donor, point charge 4 (Born gives 4): 4.738
sin(qd)/(qd) at q=2k_F, unbounded parabolic valley: long axis 0.827, short axis 0.965
--- N = 1e+21 cm^-3 ---
Z*N = 3.703e+21 cm^-3; cluster density N/Z = 2.701e+20 cm^-3
Fraction of donors in point-like fours giving Z: 0.9009
k_F = 1.703 1/nm, E_F = 0.3364 eV, E_F/kT = 13.01
Screening length = 0.381 nm
Born mobility T=0, single donors: 149.3 cm2/Vs
Born mobility T=0, point clusters: 40.3 cm2/Vs
Born mobility T=0, finite clusters: 45.3 cm2/Vs (rate factor 3.299)
Born mobility 300 K: single 150.1, point clusters 40.5 cm2/Vs
With lattice mobility 1400: 39.4 cm2/Vs
Phase-shift/Born cross-section: charge 1 1.283, charge 4 2.167
Rate gain per donor, point charge 4 (Born gives 4): 6.759
sin(qd)/(qd) at q=2k_F, unbounded parabolic valley: long axis 0.342, short axis 0.843
PASS
```
